# Two Fermi levels for photoexcited semiconductors: stationary free energy and forces

Before forces or phonons are computed for a semiconductor after a laser pulse, the occupations have to be chosen. One choice is a single Fermi level with a raised electronic temperature, which ties the number of excited electrons to that temperature. The other fixes the number of electron–hole pairs and gives electrons and holes a Fermi level each. The second choice suits times at which carriers have thermalized within their bands but have not yet recombined. Relaxation to a minimum of a free energy, and dynamics with a conserved energy built on it, require forces that are derivatives of that free energy. With this choice they are, as two derivations show.

## The functional and its constraints

Let the mean-field energy per cell be

$$E[\gamma,R]=\mathrm{Tr}\,\gamma h(R)+E_{\rm int}[\gamma]+V(R),\qquad \gamma=\sum_i w f_i|i\rangle\langle i| .$$

Here $i$ stands for band and wave vector $k$, the weight $w$ is 2 for spin divided by the number of $k$ points, $0\le f_i\le1$, $R$ is an atomic coordinate and $V$ is the lattice energy. For simplicity $R$ enters only through $h$ and $V$; if $E_{\rm int}$ depends on it explicitly, its explicit derivative joins the force. The basis does not move with the atoms. The effective Hamiltonian is $H=h+v$, where $v=\partial E_{\rm int}/\partial\gamma$, so that $\delta E=\mathrm{Tr}\,H\,\delta\gamma$ at fixed $R$.

At each $k$ the lowest $N/2$ bands are called valence bands and the rest conduction bands, $N$ being the number of electrons per cell. This labelling is smooth only while a direct gap stays open at every $k$. The constraints for $n>0$ pairs per cell are

$$N_c=\sum_{i\in c}wf_i=n,\qquad N_v=\sum_{i\in v}wf_i=N-n .$$

With one temperature $T$ for both kinds of carrier, the free energy is $F=E-TS$ with

$$S=-k_B\sum_i w\,[f_i\ln f_i+(1-f_i)\ln(1-f_i)] .$$

The claim is that, on a smooth branch of self-consistent solutions,

$$dF=-S\,dT+(\mu_e-\mu_h)\,dn+\Big[\mathrm{Tr}\,\gamma\frac{\partial h}{\partial R}+\frac{dV}{dR}\Big]dR. \tag{1}$$

Both levels are measured on the electron energy scale. The bracket is the Hellmann–Feynman expression, and the force is minus the bracket.

## First derivation: make the functional stationary

Attach a multiplier to each number constraint:

$$L=F-\mu_e(N_c-n)-\mu_h(N_v-N+n).$$

**Occupations.** Changing $f_i$ alone gives $\delta\gamma=w\,\delta f_i|i\rangle\langle i|$, hence $\partial E/\partial f_i=w\varepsilon_i$ with $\varepsilon_i=\langle i|H|i\rangle$. In the entropy the two constants produced by differentiation cancel:

$$\frac{d}{df}[f\ln f+(1-f)\ln(1-f)]=\ln f+1-\ln(1-f)-1=\ln\frac{f}{1-f}.$$

Setting $\partial L/\partial f_i=0$ and dividing by $w$ gives

$$\varepsilon_i+k_BT\ln\frac{f_i}{1-f_i}=\mu_i,\qquad f_i=\frac1{1+e^{(\varepsilon_i-\mu_i)/k_BT}}, \tag{2}$$

where $\mu_i=\mu_e$ for a conduction state and $\mu_i=\mu_h$ for a valence state.

**Orbitals.** Orthonormality is kept by a small unitary rotation, $|\delta i\rangle=\sum_j|j\rangle A_{ji}$ with $A^\dagger=-A$. Entropy and band populations do not change, because each $f_i$ travels with its orbital. The energy changes by

$$\delta E=w\sum_{ij}f_i\,(H_{ij}A_{ji}+A_{ji}^*H_{ji})
=w\sum_{ij}f_i\,(H_{ij}A_{ji}-A_{ij}H_{ji}).$$

Exchanging the names $i$ and $j$ in the second term yields

$$\delta E=w\sum_{ij}(f_i-f_j)H_{ij}A_{ji}. \tag{3}$$

This vanishes for every $A$ when the orbitals diagonalize $H$. Conversely, $H_{ij}$ must vanish wherever $f_i\ne f_j$. States of equal occupation within one class can be rotated among themselves without changing $\gamma$. If $F$ is to be stationary for every such choice of orbitals, (2) gives them all the same energy, so $H_{ij}$ vanishes there too. For a valence and a conduction state that happen to have equal occupation, (3) does not fix $H_{ij}$; there the definition of the bands as eigenstates of $H$ does. The argument covers rotations between valence and conduction states. Two Fermi levels therefore require no change in the eigenvalue problem.

**Slopes.** Let $X(n,R)$ denote all orbital parameters and occupations of the solution. Since the constraints hold along it, $F=L$ there, and

$$\frac{dF}{dn}=\frac{\partial L}{\partial X}\frac{dX}{dn}+\frac{\partial L}{\partial\mu_e}\frac{d\mu_e}{dn}+\frac{\partial L}{\partial\mu_h}\frac{d\mu_h}{dn}+\frac{\partial L}{\partial n}.$$

The first term is zero by stationarity, and the next two are zero because $\partial L/\partial\mu$ is a constraint. What remains is the explicit derivative, $dF/dn=\mu_e-\mu_h$. The same argument for $R$ leaves $\partial L/\partial R$, which is the bracket in (1), and for $T$ it leaves $-S$. In a basis attached to the atoms, orthonormality itself depends on $R$, and further basis terms must be added to the force.

## Second derivation: differentiate the solved state

Now take the eigenstates and the occupations (2) as given, with no appeal to a variational principle. Set $y=(\varepsilon-\mu)/k_BT$ for one state. From (2), $\ln f=-y+\ln(1-f)$ and $\ln(1-f)=-\ln(1+e^{-y})$. Its energy relative to the level, minus its entropy term, is then

$$f(\varepsilon-\mu)+k_BT[f\ln f+(1-f)\ln(1-f)]=k_BT[fy-fy+\ln(1-f)]=-k_BT\ln(1+e^{-y}).$$

Define the sum

$$\Omega=-k_BT\sum_i w\ln(1+e^{-y_i}).$$

Because $\sum_i wf_i\varepsilon_i=\mathrm{Tr}\,\gamma h+\mathrm{Tr}\,\gamma v$, the free energy is

$$F=\Omega+\mu_eN_c+\mu_hN_v-\mathrm{Tr}\,\gamma v+E_{\rm int}+V. \tag{4}$$

At fixed $T$, $d[-k_BT\ln(1+e^{-y})]=f\,(d\varepsilon-d\mu)$, so

$$d\Omega=\sum_i wf_i\,d\varepsilon_i-N_c\,d\mu_e-N_v\,d\mu_h .$$

First-order perturbation theory gives $d\varepsilon_i=\langle i|dh+dv|i\rangle$. For a degenerate group with equal $f$ only the sum of the shifts is needed, and that is a trace. Hence $\sum_iwf_id\varepsilon_i=\mathrm{Tr}\,\gamma\,dh+\mathrm{Tr}\,\gamma\,dv$. The interaction terms in (4) change by

$$-\mathrm{Tr}\,\gamma\,dv-\mathrm{Tr}\,v\,d\gamma+\mathrm{Tr}\,v\,d\gamma=-\mathrm{Tr}\,\gamma\,dv,$$

which cancels the response of the potential. The terms in $d\mu_e$ and $d\mu_h$ cancel against the differential of $\mu_eN_c+\mu_hN_v$. The remainder is

$$dF=\mathrm{Tr}\,\gamma\,dh+dV+\mu_e\,dN_c+\mu_h\,dN_v .$$

With $dN_c=dn$ and $dN_v=-dn$ this is (1) at fixed $T$. For the temperature term, the explicit derivative of one term of $\Omega$ is $-k_B[\ln(1+e^{-y})+fy]$. The entropy of that state is $-k_B[-fy+\ln(1-f)]=k_B[fy+\ln(1+e^{-y})]$, so the derivative is $-S$ after summation.

## What each derivation assumes

Both need the open direct gap, a smooth solution branch and a potential $v$ that is the derivative of the energy actually used. If the potential is not that derivative, $\mathrm{Tr}\,v\,d\gamma$ no longer cancels in the second route, and (3) is no longer the energy change in the first.

The first route does not need the Fermi form until (2). With another smooth entropy function of the occupations, the envelope argument stands and only (2) changes. It also shows that small errors in orbitals and constrained occupations enter $F$ at second order. The force has no such protection: its error is in general of first order.

The second route uses the Fermi form from the start and says nothing about nearby trial states. In return it shows where each response goes, and it applies to a self-consistent state however that state was found.

Neither route shows that $F$ is a minimum. Rotate a valence state $v$ and a conduction state $c$ at one $k$ by an angle $\theta$. At fixed $H$ the energy changes by $w(f_v-f_c)(\varepsilon_c-\varepsilon_v)\sin^2\theta$. By (2), $f_c>f_v$ means $\varepsilon_c-\mu_e<\varepsilon_v-\mu_h$, that is

$$\mu_e-\mu_h>\varepsilon_c-\varepsilon_v .$$

This is population inversion, the condition for optical gain on that transition. The rotation then lowers $F$, apart from an interaction term proportional to $w^2$, which is negligible for a single $k$ on a dense grid. The solution is a saddle, and an unrestricted downhill search over orbitals can leave it. Formula (1) still holds there.

## Which energy the force belongs to

From $E=F+TS$ and (1), $dE=T\,dS+(\mu_e-\mu_h)dn+(\partial F/\partial R)_{T,n}dR$. Therefore

$$\Big(\frac{\partial E}{\partial R}\Big)_{S,n}=\Big(\frac{\partial F}{\partial R}\Big)_{T,n},\qquad
\Big(\frac{\partial E}{\partial R}\Big)_{T,n}=\Big(\frac{\partial F}{\partial R}\Big)_{T,n}+T\Big(\frac{\partial S}{\partial R}\Big)_{T,n}.$$

In dynamics at fixed carrier temperature the conserved energy contains $F$, not $E$. Equality of mixed derivatives gives a second relation,

$$\frac{\partial(\mu_e-\mu_h)}{\partial R}=\frac{\partial}{\partial n}\frac{\partial F}{\partial R}, \tag{5}$$

so each added pair pushes the atoms towards a smaller level difference.

## The dilute limit and the single Fermi level

When $f_c$ and $1-f_v$ are small, (2) gives $n=Z_ce^{\mu_e/k_BT}$ and $n=Z_he^{-\mu_h/k_BT}$, with $Z_c=\sum_cwe^{-\varepsilon/k_BT}$ and $Z_h=\sum_vwe^{\varepsilon/k_BT}$. Multiplying the two,

$$\mu_e-\mu_h=k_BT\ln\frac{n^2}{Z_cZ_h}=2k_BT\ln\frac n{n_1},\qquad n_1=\sqrt{Z_cZ_h}, \tag{6}$$

if the band energies do not shift with $n$. At $n=n_1$ the levels coincide and $dF/dn=0$. The ordinary distribution is thus the member of the two-level family at which $F$ is stationary in $n$. In the opposite limit, $T\to0$, the level difference tends to the distance between the highest filled conduction state and the lowest empty valence state.

## A bond-alternating chain

GeTe can be pictured as three perpendicular families of chains of $p$ orbitals with alternating short and long bonds. One chain has two orbitals per cell, hoppings $t\pm gx$, site energies $\pm D_0$, an equal second-neighbour term $2s\cos k$ on both sites, and energies $E_{\rm int}=Um^2/8$ and $V=Kx^2/2$. Here $x$ is the displacement of one sublattice relative to the other along the chain, so that alternate bonds are shortened and lengthened by $x$, and $m$ is the number of electrons on the first site minus that on the second. Since $dE_{\rm int}/dm=Um/4$, the self-consistent site energy is $\pm D$ with $D=D_0+Um/4$. The squared modulus of the inter-site element is

$$(t+gx)^2+(t-gx)^2+2(t^2-g^2x^2)\cos k=4t^2\cos^2\tfrac k2+4g^2x^2\sin^2\tfrac k2 ,$$

so that

$$\varepsilon_\pm=2s\cos k\pm\sqrt{D^2+4t^2\cos^2\tfrac k2+4g^2x^2\sin^2\tfrac k2}.$$

For $t>gx$ the direct gap is smallest at $k=\pi$, where it equals $2\sqrt{D^2+4g^2x^2}$.

The round parameters are $t=2$ eV, $g=12$ eV/nm, $s=0.3$ eV, $D_0=0.2$ eV, $U=1$ eV and an atomic spacing of 0.30 nm. The choice $K=499.8$ eV/nm² puts the unexcited rest position at $x_0=0.015$ nm. There $m=-0.1825$, so $D=0.2-0.0456=0.154$ eV, $2gx_0=0.36$ eV, and the gap is $2\sqrt{0.154^2+0.36^2}=0.78$ eV.

Take $n=0.01$ pairs per chain cell at 1000 K. Each pair of atoms carries one cell of each family, so the density is $3n/(2\times0.30^3\ \text{nm}^3)=5.6\times10^{20}$ cm⁻³.

**Levels.** At $x_0$, $\mu_e=-0.3751$ eV and $\mu_h=-0.8172$ eV, a difference of 0.4421 eV. A finite difference of the self-consistent $F$ in $n$ gives 0.442067 eV, equal to $\mu_e-\mu_h$ in every printed digit. The single-level distribution at 1000 K has $n_1=8.38\times10^{-4}$, and direct minimization of $F$ over $n$ finds the same number. Equation (6) then estimates $2\times0.0862\times\ln(11.9)=0.427$ eV, about 3% below the full result, almost entirely because it neglects Fermi statistics; the shift of the bands with $n$ accounts for only about 0.001 eV.

**Force.** The Hellmann–Feynman value is $dF/dx=0.3995$ eV/nm, and finite differences of $F$ agree. The positive sign means that the excited chain is pushed towards equal bonds. At fixed entropy $dE/dx$ is also 0.3995 eV/nm. At fixed temperature it is 0.4379 eV/nm, larger by $T\,dS/dx=0.0385$ eV/nm. The slope of the level difference is 39.7 eV/nm. Since $dF/dx=0$ at $x_0$ without pairs, (5) suggests $39.7\times0.01=0.397$ eV/nm, close to the computed value.

A single Fermi level reaches $n=0.01$ at 1898 K, where $dF/dx$ at $x_0$ is 0.368 eV/nm, 8% below the value at 1000 K. For equal $n$ the two choices differ here only through temperature. At an equal 1000 K, the single level holds about twelve times fewer pairs.

**Rest position.** At 1000 K the relaxed chain has:

| $n$ | $x$ (nm) | frequency (THz) | gap (eV) |
|---|---|---|---|
| 0 | 0.0150 | 2.83 | 0.78 |
| 0.005 | 0.0136 | 2.69 | 0.72 |
| 0.010 | 0.0121 | 2.51 | 0.66 |
| 0.015 | 0.0105 | 2.29 | 0.59 |

The frequency is $\sqrt{F''/M}/2\pi$, where $F''$ is the curvature of $F$ in $x$ at fixed $n$ and $T$, and $M$ is the reduced mass of atoms of 73 and 128 u. At $n=0.01$ the distortion has shrunk by 19% and the frequency by 11%. The undistorted chain becomes locally stable above $n=0.030$; the distorted minimum moves towards $x=0$ as that value is approached (it lies between 0.002 and 0.003 nm at $n=0.029$), and at $n=0.030$, 0.032 and 0.036 the force points towards equal bonds at every sampled $x$ up to 0.011 nm.

**Saddle.** With $x$ held at $x_0$ and $T=1000$ K, inversion begins at $n=0.049$. The second derivative of $F$ with respect to $\theta$ at $k=\pi$, divided by $w$, is $+1.19$ eV for $n=0.01$. For $n=0.1$ at 300 K the level difference of 1.02 eV exceeds the gap of 0.80 eV, and the second derivative is $-1.55$ eV.

## Beside the real material

GeTe has a gap of very roughly 0.6 eV and a bond-alternation mode of a few THz, so the model has a gap and a frequency of the right size without being a calculation of the compound. Its largest omissions concern the bands. Suppose that all three families are distorted and that a sideways $\pi$ hopping of size $t/4$, opposite in sign to $t$, alternates in the same proportion as the hopping along the chain. With phases $q$ per atomic spacing, the average hoppings cancel where $\cos q_x=(\cos q_y+\cos q_z)/4$, and there the alternation contributes $2gx_0|\sin q_x-(\sin q_y+\sin q_z)/4|$. Its smallest value is $gx_0$, reached when all three phases are $\pi/2$. At fixed $x_0$ and $D$ the gap then falls from 0.78 to $2\sqrt{0.154^2+0.18^2}=0.47$ eV. With these bands inversion begins near $n=0.023$ at 1000 K instead of 0.049, and near $n=0.010$ at 300 K instead of 0.025, so the onset found for the single chain does not carry over to three dimensions. A rough spin–orbit splitting of 0.8 eV is as large as the original gap. Lattice motion matters as well: for one atom pair treated as a harmonic oscillator at the unexcited mode frequency, the rms deviation of $x$ from $x_0$ is 0.013 nm at 300 K, comparable with $x_0$ itself. This is only a scale, because the model's energy barrier at equal bonds is about 7 meV per chain cell, well below $k_BT=26$ meV. The rest positions and frequencies in the table therefore describe a lattice without thermal motion. With a rough Auger coefficient of $10^{-30}$ cm⁶/s, pairs would initially be lost at a rate of about 12% per vibration period, which limits the assumption of fixed $n$ to a few periods at this density. The loss is proportional to the coefficient, which is an assumed value on the scale of wider-gap semiconductors; narrow-gap materials often have larger ones, and the window would then be shorter. Smaller effects are an electron–hole Coulomb energy of about 0.055 eV (relative permittivity 35, at a distance equal to the radius of a sphere holding one pair) and lattice heating of about 50 K once all the excitation energy, including that released by recombination, has passed to the lattice. Carriers at 300 or 2000 K instead of 1000 K move the rest position at $n=0.01$ by less than 3%. At 2000 K, however, a single Fermi level at the relaxed position already holds 0.015 pairs, so $n=0.01$ has $\mu_e-\mu_h=-0.14$ eV there and is not an excess of pairs.

Real GeTe is also strongly $p$-type, so electron and hole numbers differ. For a fixed background $p$ of holes the second constraint becomes $N_v=N-n-p$, and $dF/dn=\mu_e-\mu_h$ is unchanged. At fixed $D$, an electron and a hole at the same $k$ contribute equally to $dF/dx$. A background as dense as the excited pairs would therefore add about half the pair contribution, some 0.2 eV/nm, already before the pulse.

In a density-functional calculation $\mu_e-\mu_h$ is the slope of the chosen functional's free energy. It is not an optical gap: a ground-state functional applied to constrained occupations carries its own gap error and need not describe electron–hole binding. Equation (1) guarantees forces consistent with that functional, not the accuracy of the functional. If the direct gap closes at a sampled $k$ along a trajectory, the band labels exchange there, the occupations of the two orbitals jump, and $F$ acquires a kink at which (1) fails. For an isolated touching point the jump of the force is proportional to $w$ and shrinks as the grid is refined. The numerical output below gives the values to more digits.

## Computed values

```
Hopping t 2.0 eV, g 12.0 eV/nm, s 0.3 eV
Site energy D0 0.2 eV, interaction U 1.0 eV
Atom spacing 0.3 nm, masses 73.0, 128.0 u
Unexcited rest position x0 0.015 nm
Spring constant 499.76 eV/nm^2
Charge difference m, unexcited -0.1825
Direct gap, unexcited 0.7834 eV
Pairs per chain cell n 0.01, T 1000.0 K
Pair density 5.556e+20 cm^-3
At x0 with n pairs:
  mu_e -0.37514 eV, mu_h -0.81721 eV
  mu_e - mu_h 0.442067 eV
  dF/dn by differences 0.442067 eV
  dF/dn, frozen orbitals 0.442067 eV
  direct gap 0.7845 eV
  Hellmann-Feynman dF/dx 0.399473 eV/nm
  dF/dx by differences 0.399473 eV/nm
  dE/dx at fixed S 0.399473 eV/nm
  dE/dx at fixed T 0.437929 eV/nm
  T dS/dx at fixed T 0.038455 eV/nm
  d(mu_e-mu_h)/dx 39.716 eV/nm
  largest random slope of F 2.3e-10 eV
Second variation at zone boundary, per k weight:
  n 0.01, 1000 K: 1.1928 eV
  n 0.1, 300 K: -1.5451 eV
  there split 1.0202, gap 0.7958 eV
Inversion onset at x0, 1000 K: n 0.0492
One-level n at 1000 K 8.384e-04
n minimizing F 8.384e-04
One-level T for n 0.01: 1898 K
  dF/dx there 0.3682 eV/nm
Relaxed at 1000 K: n, x (nm), freq (THz), gap (eV)
  0.000  0.01500  2.826  0.7834
  0.005  0.01363  2.685  0.7234
  0.010  0.01214  2.511  0.6593
  0.015  0.01047  2.288  0.5897
Undistorted chain locally stable above n 0.0295
Neglected effects (rough inputs):
  x at 300 K carriers 0.01186 nm
  x at 2000 K carriers 0.01244 nm
  gap with pi hopping 0.25 t: 0.474 eV
  spin-orbit 0.8 eV, over gap 1.02
  Coulomb energy, eps_r 35: 0.055 eV
  rms x: zero-point 0.0062, 300 K 0.0132 nm
  Auger 1e-30 cm^6/s: loss per period 0.123
  lattice heating 51 K
```
